# Irreversible second-layer nucleation on a circular island with a strong edge barrier

## 1. A box that holds atoms for a time τ

Replace the island by a box. Atoms enter at random at a mean rate \(A\), and each stays for a mean time \(\tau\) unless something happens to it. If two atoms are in the box together, they bind at once and for good. Let \(A\tau\ll1\), so that the box is nearly always empty.

A newly arriving atom finds an earlier one with probability \(A\tau\), the mean number present. Arrivals occur at rate \(A\), so the binding rate is

\[
\omega = A\,(A\tau)=A^2\tau .
\]

There is no factor \(1/2\): each pair is counted once, when its second member arrives.

For an island of radius \(R\) under a flux \(F\), the arrival rate is \(A=\pi R^2F\). If a strong edge barrier gives \(\tau=Rb/(2D)\), then

\[
\omega=(\pi R^2F)^2\,\frac{Rb}{2D}=\frac{\pi^2F^2R^5b}{2D}. \tag{1}
\]

It remains to derive \(\tau\), to find when two atoms on the island do meet, and to relate \(b\) to hopping rates.

## 2. Conventions and assumptions

- \(F\) is the number of atoms landing per unit area and time. A flux \(F_{\rm ML}\) in monolayers per second must be divided by the area per site \(\Omega\): \(F=F_{\rm ML}/\Omega\).
- \(D\) is the diffusion coefficient of one atom on the island, with mean-square displacement \(4Dt\).
- The barrier length \(b\) is defined by the outward flux per length of edge,
\[
-D\,n'(R)=\frac{D}{b}\,n(R), \tag{2}
\]
where \(n(r)\) is the areal density of atoms on top of the island. A large \(b\) means a strong barrier.
- Two atoms on neighbouring sites form a permanent nucleus.
- The island carries no nucleus yet, and \(R\) changes little during \(\tau\).

The rate \(\omega\) is a hazard: \(\omega\,dt\) is the probability that the first nucleus forms in \(dt\), given that none has formed before.

## 3. Residence time

In the steady state without nucleation, deposition balances diffusion:

\[
\frac{D}{r}\frac{d}{dr}\left(r\frac{dn}{dr}\right)=-F .
\]

Multiply by \(r/D\) and integrate from the centre, where \(r\,n'\) vanishes:

\[
r\,n'=-\frac{Fr^2}{2D},\qquad n'=-\frac{Fr}{2D}.
\]

Equation (2) fixes the edge density, \(n(R)=-b\,n'(R)=FRb/(2D)\). A second integration, from \(r\) to \(R\), gives

\[
n(r)=\frac{FRb}{2D}+\frac{F(R^2-r^2)}{4D}. \tag{3}
\]

The average of \(r^2\) over a disc is \(R^2/2\), so the mean density is

\[
\bar n=\frac{FRb}{2D}+\frac{FR^2}{8D}.
\]

Let \(S(t)\) be the probability that an atom is still on the island a time \(t\) after landing, averaged over landing points. Atoms that landed between \(t\) and \(t+dt\) ago contribute \(A\,S(t)\,dt\) to the mean number present. Hence

\[
\pi R^2\bar n=A\int_0^\infty S(t)\,dt=A\tau .
\]

Since \(A=\pi R^2F\), it follows that \(\tau=\bar n/F\), or

\[
\tau=\frac{Rb}{2D}+\frac{R^2}{8D}
=\frac{Rb}{2D}\left(1+\frac{R}{4b}\right). \tag{4}
\]

The first term is the time spent waiting for a successful edge crossing. The second is the time needed to reach the edge. For \(b\gg R\) the first dominates. The density is then nearly uniform, because its variation from centre to edge, \(FR^2/(4D)\), is smaller than the edge density by the factor \(R/(2b)\).

## 4. From residence time to nucleation rate

The time from one arrival to the next has the probability density \(Ae^{-At}\). The next atom therefore finds the previous one still present with probability

\[
P=\int_0^\infty Ae^{-At}S(t)\,dt .
\]

If \(S(t)\) has decayed long before \(t=1/A\), the exponential may be replaced by one, which gives \(P\simeq A\tau\). At this order only the mean residence time matters, not the shape of \(S\).

Let \(p\) be the probability that the two atoms meet before either escapes. Arrivals at rate \(A\), each successful with probability \(A\tau p\), give

\[
\omega\simeq A^2\tau p . \tag{5}
\]

With \(b\gg R\) and \(p\simeq1\), this is equation (1). Two powers of \(F\) come from the two arrivals. Four powers of \(R\) come from the two landing areas, and the fifth from the residence time.

### When double occupancy is not rare

For a strong barrier an atom crosses the island many times before it leaves. Its escape rate is then nearly constant, equal to \(1/\tau\). Let \(T_0\) and \(T_1\) be the mean times to nucleation from an empty island and from one holding a single atom, with \(p=1\). From the empty state the wait for an atom is \(1/A\):

\[
T_0=\frac1A+T_1 .
\]

From the single state the next event comes at total rate \(A+1/\tau\). An arrival ends the process; an escape returns it to the empty state. Therefore

\[
\left(A+\frac1\tau\right)T_1=1+\frac{T_0}{\tau}.
\]

Insert \(T_1=T_0-1/A\):

\[
AT_0+\frac{T_0}{\tau}-1-\frac1{A\tau}=1+\frac{T_0}{\tau}.
\]

The terms \(T_0/\tau\) cancel, which leaves

\[
T_0=\frac2A+\frac1{A^2\tau},\qquad
\frac1{T_0}=\frac{A^2\tau}{1+2A\tau}. \tag{6}
\]

Equation (1) thus overestimates the inverse mean waiting time by the relative amount \(2A\tau\). In the opposite limit, \(A\tau\gg1\), the wait is \(2/A\), the time for two arrivals. The barrier then no longer matters, since nearly every first atom stays until the second lands.

## 5. When do two atoms meet?

A strong barrier in the sense \(b\gg R\) does not by itself ensure \(p\simeq1\). Two random walkers in a plane can pass each other many times before they become neighbours.

### Size of the meeting time

For an estimate, hold one atom at the centre of a closed disc and let the other move with the relative diffusion coefficient \(2D\). Contact is at distance \(a\), the lattice spacing. The mean meeting time \(t(r)\) obeys

\[
\frac{2D}{r}\frac{d}{dr}\left(r\frac{dt}{dr}\right)=-1,\qquad t(a)=0,\quad t'(R)=0 .
\]

Integrate from \(r\) to \(R\), and then from \(a\) to \(r\):

\[
t'=\frac1{4D}\left(\frac{R^2}{r}-r\right),\qquad
t(r)=\frac1{4D}\left[R^2\ln\frac ra-\frac{r^2-a^2}{2}\right].
\]

For \(R\gg a\), the disc averages of \(\ln(r/a)\) and \(r^2/2\) are \(\ln(R/a)-1/2\) and \(R^2/4\). The mean time is therefore

\[
t_m\sim\frac{R^2}{4D}\left(\ln\frac Ra-\frac34\right). \tag{7}
\]

This is an estimate, because the separation of two atoms that both move in a disc is not itself confined to that disc. It does show the scale \(R^2/D\) and the logarithm. For the island of Section 8 it gives \(1.9\times10^{-6}\) s, about a third less than the lattice value \(2.9\times10^{-6}\) s.

### Probability of losing an atom first

A sharper statement follows from the lattice. Let site \(i\) have escape rate \(k_i\), and let there be \(N\) sites. For uniform occupation \(1/\tau=\sum_ik_i/N\). Let \(v_{ij}\) be the probability that one atom of a pair at \(i,j\) escapes before they meet, and let \(L\) be the symmetric operator for the hopping of the unmet pair, with \(v=0\) on contact. Then

\[
(Lv)_{ij}+(k_i+k_j)v_{ij}=k_i+k_j .
\]

For weak escape \(v\) is small, and the second term on the left may be dropped. The mean meeting time in a closed island obeys \((Lt)_{ij}=1\). Since \(L\) is symmetric,

\[
\sum_{ij}v_{ij}=\sum_{ij}v_{ij}(Lt)_{ij}=\sum_{ij}t_{ij}(Lv)_{ij}
=\sum_{ij}t_{ij}(k_i+k_j).
\]

Divide by \(N^2\). The two terms on the right are equal by exchange of \(i\) and \(j\), so

\[
1-p\simeq\frac{2}{N^2}\sum_ik_i\sum_jt_{ij}=\frac{2t_e}{\tau},\qquad
t_e=\frac{\sum_ik_i\,\frac1N\sum_jt_{ij}}{\sum_ik_i}. \tag{8}
\]

Here \(t_e\) is the meeting time when one atom starts at the edge, weighted by escape rate, and the other at random. The factor 2 arises because either atom can leave. To the same order, \(2t_e/\tau\) is also the odds \((1-p)/p\). In that form it is the ratio of two competing constant rates, \(2/\tau\) for loss and \(1/t_e\) for meeting.

With \(t_e\) of the size (7) and \(\tau=Rb/(2D)\), the loss is of order \(R\ln(R/a)/b\). The conditions for equation (1) are therefore

\[
b\gg R\ln\frac Ra,\qquad A\tau=\frac{\pi FR^3b}{2D}\ll1 . \tag{9}
\]

The first limits \(b\) from below and the second from above.

### The mean-field rate as a second limit

Mean-field theory multiplies the mean number of pairs by a meeting rate. For independent atoms the number present is Poisson distributed with mean \(A\tau\), so the mean number of pairs is \((A\tau)^2/2\). This gives

\[
\omega_{\rm mf}=\frac{(A\tau)^2}{2t_m},\qquad
\frac{\omega_{\rm mf}}{A^2\tau}=\frac{\tau}{2t_m}. \tag{10}
\]

Two atoms overlap for a mean time \(\tau/2\) if they ignore each other. The ratio is thus the number of meetings they would have in that time. Irreversible nucleation ends with the first, so for \(\tau\gg t_m\) the mean-field rate is too large by this factor. It also grows as \(b^2\) instead of \(b\).

The mean-field form becomes right when meetings are rare, \(t_m\gg\tau\), while the density is still uniform, \(b\gg R\). Then \(p\simeq\tau/(2t_m)\), and equation (5) reproduces \(\omega_{\rm mf}\). With the leading logarithm of (7),

\[
\omega_{\rm mf}\simeq\frac12(\pi R^2F)^2\frac{R^2b^2}{4D^2}\,\frac{4D}{R^2\ln(R/a)}
=\frac{\pi^2F^2R^4b^2}{2D\ln(R/a)} .
\]

This limit needs \(R\ll b\ll R\ln(R/a)\), a window that opens only for a very large logarithm. It is a formal limit, not a useful regime for islands of a few nanometres.

## 6. The barrier length from hopping rates

On a triangular lattice let an atom hop at rate \(h\) in each of six directions, and at rate \(h'\) across each bond cut by the island edge. The total hop rate is \(6h\), and each hop adds \(a^2\) to the mean-square displacement. Hence \(4D=6ha^2\), or \(D=\tfrac32ha^2\).

The cut bonds can be counted by rows. Rows parallel to one bond direction are \(\sqrt3a/2\) apart, so a disc of width \(2R\) contains \(4R/(\sqrt3a)\) of them. Each row is cut at two ends, and there are three directions:

\[
3\times2\times\frac{4R}{\sqrt3\,a}=\frac{8\sqrt3\,R}{a}.
\]

A uniform density \(n\) puts \(n\Omega\) atoms on each site, with \(\Omega=\sqrt3a^2/2\). The total loss rate is

\[
h'\,\frac{8\sqrt3R}{a}\,\frac{\sqrt3a^2}{2}\,n=12\,h'aRn .
\]

By equation (2) it is also \(2\pi RDn/b\). Equating the two gives

\[
b=\frac{2\pi D}{12h'a}=\frac{\pi}{4}\,a\,\frac{h}{h'}
=\frac\pi4\,a\,e^{\Delta E/k_BT}. \tag{11}
\]

The last form assumes equal prefactors and an extra edge barrier \(\Delta E\). The result is an average over the orientations of a circular edge.

If the barrier varies along the edge, the loss rate at uniform density is \(Dn\oint ds/b(s)\). As long as the density stays nearly uniform, the rate formula holds with \(1/b\) replaced by its edge average. A few weak spots can dominate this average, just as the smallest resistors dominate a parallel circuit.

## 7. Comparison with the lattice problem

The mean time to the first nucleus was computed from a master equation for zero, one and two atoms on a triangular lattice, without equation (1). The edge escape rates were scaled to give the prescribed \(b\). The inverse of this time, divided by equation (1), was as follows.

- At \(A\tau=0.001\) and \(b=10^4a\), the ratio was 0.998 for \(R=3.19a\) and 0.997 for \(R=4.10a\). Raising \(b\) to \(4\times10^4a\) at the larger radius gave 0.998. Of the deficit, 0.002 is the occupancy term \(2A\tau\).
- At \(A\tau=0.1\), \(R=4.10a\) and \(b=10^4a\), the ratio was 0.8328. Equation (6) predicts 0.8333.
- At \(b=20R\), \(R=4.10a\) and \(A\tau=0.001\), the ratio was 0.929. The separately computed \(p=0.924\), multiplied by \(1+R/(4b)\), gives 0.935. The occupancy term accounts for about a third of the difference. The rest arises because the residence time on this small lattice exceeds \(Rb/(2D)\) by 0.8%, not by the 1.25% of the continuum formula.
- With two weak edge sites that lower the averaged \(b\) by a factor 6.44 from \(10^4a\), the ratio was 1.000 when the averaged \(1/b\) was used. Double occupancy and pair loss alone would lower it by about 0.007. But the density is depleted near the weak sites, which lengthens the residence time by 0.65% and offsets this deficit.

## 8. Worked example

The parameters are rough values in the regime of Pt(111) homoepitaxy at room temperature: \(a=0.277\) nm, \(T=300\) K, diffusion barrier 0.26 eV, extra edge barrier 0.20 eV, total hop prefactor \(5\times10^{12}\) s\(^{-1}\), and flux 0.01 monolayer/s. The island radius is held at 4 nm. The edge barrier is an assumed value chosen so that the strong-barrier limit applies. Estimates for clean Pt(111) steps are nearer 0.1 eV, and those for CO-decorated steps exceed 0.3 eV. For the lower values the first condition (9) fails at this radius: 0.12 eV gives \(b\approx23\) nm and \(p\approx0.67\), and 0.08 eV gives \(b\approx5\) nm and \(p\approx0.36\). The rate is then only about 0.7 and 0.4 of equation (1), and equation (5) with the full \(\tau\) and \(p\) must be used.

With \(k_BT=0.02585\) eV the total hop rate is \(2.14\times10^8\) s\(^{-1}\), so

\[
D=\frac{(2.144\times10^8)(0.277)^2}{4}=4.11\times10^6\ {\rm nm^2/s},
\]
\[
b=\frac\pi4(0.277)\,e^{0.20/0.02585}=498\ {\rm nm}.
\]

The flux is \(F=0.1505\) atoms/(nm\(^2\) s). The arrival rate and residence time are

\[
A=\pi(4.0)^2(0.1505)=7.56\ {\rm s^{-1}},\qquad
\tau=\frac{(4.0)(498.2)}{2(4.112\times10^6)}=2.42\times10^{-4}\ {\rm s}.
\]

Atoms arrive every 0.13 s but stay for only 0.24 ms, so \(A\tau=1.8\times10^{-3}\). The nucleation rate is

\[
\omega=(7.564)^2(2.423\times10^{-4})=1.39\times10^{-2}\ {\rm s^{-1}},
\]

which means a mean wait of 72 s. Over one monolayer time the integrated hazard at fixed radius is 1.39. This number is for an island held at 4 nm. Whether a second layer starts before the first is complete depends on how large the islands grow, which Section 9 takes into account.

The conditions (9) hold. Two atoms placed at random meet after \(2.9\times10^{-6}\) s on average, and after \(3.0\times10^{-6}\) s if one starts at the edge. The computed loss odds are 0.0248, against 0.0249 from \(2t_e/\tau\). The mean-field rate would be too large by a factor of about 41. Including pair loss, double occupancy and the density profile changes \(\omega\) to \(1.35\times10^{-2}\) s\(^{-1}\), a reduction of 2.6% relative to equation (1).

### Comparison with real surfaces

The uncertainty in the physical inputs is far larger than these corrections. A change of 0.05 eV in the edge barrier alters the rate of equation (1) by a factor 6.9. If the barrier is lower by this amount, the added pair loss makes the fall about 7.8-fold. Real island edges are not uniform circles: they contain kinks and different step types, whose barriers can differ. If 10% of the edge had a barrier lower by 0.10 eV, an assumed figure, the averaged \(1/b\) would lower the rate by a factor 5.7. If the weak part is one continuous stretch, the density is depleted near it and the fall is about 10% smaller. Pair loss, with odds of roughly 0.12 to 0.14 depending on how the weak part is distributed, would lower the rate further. If atoms landing within \(a/2\) of the rim slid down at once, both landing areas would shrink and the rate would be multiplied by 0.87. For a rough dimer bond of 0.50 eV, and with every hop of either atom counted as a break, break-up occurs at about 1.7 s\(^{-1}\), which is not slow compared with \(A\). Most separated pairs meet again, however. If each were lost with the probability \(1-p\simeq0.024\) of a randomly placed pair, about 0.5% of dimers would be lost before a third atom arrives. This is an overestimate: two atoms that have just separated are still close together, and their loss probability of about 0.005 gives only 0.1%.

Descent of whole dimers over the edge is neglected, and this can matter more. Suppose a dimer met the same barrier length \(b\) as an atom. Most dimers would then stay until the next arrival only if they diffused more than about 550 times more slowly than atoms, which for equal prefactors means a diffusion barrier above about 0.42 eV. If dimers are more mobile than that, equation (1) still gives the rate at which they form, but lasting nuclei appear more slowly. A dimer diffusion barrier of about 0.37 eV, near the value reported for Pt(111), lies below this threshold: with the same \(b\) only about one dimer in nine would stay. Treating the dimer as permanent in this example therefore requires that its edge barrier be clearly higher than that of a single atom.

## 9. Use for a growing island

If \(R(t)\) changes slowly over \(\tau\), the probability that no nucleus has formed is \(\exp[-\int\omega(R(t))\,dt]\). Suppose that all atoms landing in a fixed capture area \(S_c\) join the island's edge. Then

\[
\frac{d(\pi R^2)}{dt}=F\Omega S_c,\qquad dt=\frac{2\pi R\,dR}{F\Omega S_c}.
\]

The integrated hazard up to radius \(R\) is

\[
\int\omega\,dt=\frac{\pi^2F^2b}{2D}\,\frac{2\pi}{F\Omega S_c}\int_0^RR'^6dR'
=\frac{\pi^3FbR^7}{7D\Omega S_c}. \tag{12}
\]

Setting this to one gives a typical radius for second-layer nucleation,

\[
R_c=\left(\frac{7D\Omega S_c}{\pi^3Fb}\right)^{1/7}.
\]

This is meaningful if \(\pi R_c^2<S_c\); otherwise the layer closes before the integrated hazard reaches one, and more than a fraction \(1/e\) of the islands are still bare at that point. At fixed \(S_c\), the seventh root makes \(R_c\) insensitive to errors in \(b\). Conversely, a barrier length \(b\) inferred from a measured \(R_c\) carries seven times the relative error of the radius, for small errors.

Temperature enters equation (1) through \(b/D\propto\exp[(\Delta E+E_d)/k_BT]\), where \(E_d\) is the diffusion barrier. At the fixed radius and flux of the example, warming by 10 K multiplies the rate by 0.56: atoms leave sooner and fewer pairs overlap. In real growth the island spacing also changes with temperature, so this factor alone doesn't predict the change in roughness. The remaining values are in the numerical output.

## Computed results

```
Master-equation rate / formula, strong barrier, A tau = 0.001:
  R = 3.194 a, b = 10000 a: ratio 0.9976
  R = 4.101 a, b = 10000 a: ratio 0.9974
  R = 4.101 a, b = 40000 a: ratio 0.9978
Same ratio at A tau = 0.1: 0.8328; 1/(1+2 A tau) = 0.8333
Same ratio at b = 20 R, A tau = 0.001: 0.9294
  encounter probability p there: 0.9236
  p times (1 + R/(4b)): 0.9351
Uneven edge, b lowered 6.44-fold by two weak sites:
  master-equation rate / formula with averaged 1/b: 0.9999
Example inputs (rough, regime of Pt(111) homoepitaxy):
  spacing a = 0.277 nm, radius R = 4.0 nm, T = 300 K
  diffusion barrier 0.26 eV, extra edge barrier 0.20 eV
  hop prefactor 5.0e+12 1/s, flux 0.01 monolayer/s
kT = 0.02585 eV; total hop rate = 2.144e+08 1/s
F = 0.1505 atoms/(nm^2 s)
D = 4.112e+06 nm^2/s
b = 498.2 nm; b/R = 124.6
Arrival rate A = 7.564 1/s; mean interval = 0.1322 s
Residence time tau = 2.423e-04 s; A tau = 1.833e-03
Nucleation rate = 1.3866e-02 1/s; mean wait = 72.1 s
Nuclei expected in one monolayer time, fixed R: 1.387
Cut edge bonds: counted 198, 8 sqrt(3) R/a = 200.2
Meeting time, random start: 2.921e-06 s
Meeting time, one atom at edge: 3.018e-06 s
Pair loss 1-p = 0.0242; odds 0.0248, 2 t_e/tau = 0.0249
Mean-field overestimate tau/(2 t_m) = 41.5
Sizes of neglected effects:
  double occupancy 2 A tau = 3.67e-03
  density profile R/(4b) = 2.01e-03
  rate with these and pair loss = 1.3508e-02 1/s
  10% of edge with barrier 0.10 eV lower: rate divided by 5.69
    estimated pair-loss odds then: 0.141
  edge barrier changed by 0.05 eV: rate factor 6.92
  atoms within a/2 of the rim slide down: rate factor 0.869
  dimer break-up, rough bond 0.50 eV: 1.71 1/s
    estimated dimers lost before third arrival: 5.46e-03
  temperature raised by 10 K: rate factor 0.563
```
